# The Sternheimer equation for ultrasoft pseudopotentials and its two projectors: a numerical check

```python
"""
Result under test: for H psi_i = eps_i S psi_i with <psi_i|S|psi_j> = delta_ij,
the projected response Delta_i = P_c dpsi_i to an atomic displacement solves
    (H - eps_i S) Delta_i = -P_c^dagger (dH - eps_i dS) psi_i,
    P_c = 1 - sum_occ |psi_j><psi_j| S.
H: Hamiltonian, S: ultrasoft overlap operator, d: derivative with respect to
the displacement, eps_i: band energies, occ: the occupied bands.
Model: 1D periodic cell, two atoms A and B, plane waves at one k point.
Energies are in eV and lengths in angstrom throughout.
"""
import numpy as np
from scipy.linalg import eigh
from scipy import constants as const

HBAR2_2M = const.hbar**2 / (2 * const.m_e) / const.e * 1e20   # eV A^2
BOHR = const.value("Bohr radius") * 1e10                      # A
HARTREE = const.value("Hartree energy in eV")                 # eV

# ---------------- model parameters ----------------
cell = 5.0
k_fraction = 0.25                    # k in units of 2 pi / cell
n_max = 20
n_occ = 3
positions = np.array([1.2, 3.1])
well_depth = np.array([-20.0, -12.0])
well_width = 0.5
proj_width = 0.35
D_coef = np.array([[4.0, -3.0], [2.0, 3.0]])    # rows: atoms; even, odd
q_coef = np.array([[0.8, 0.5], [-0.3, 0.6]])

G = 2 * np.pi / cell * np.arange(-n_max, n_max + 1)
wave = G + 2 * np.pi / cell * k_fraction
Q = G[:, None] - G[None, :]
identity = np.eye(len(G))

# Fourier amplitudes of the normalized even and odd Gaussian projectors
even = (4 * np.pi * proj_width**2)**0.25 * np.exp(-(wave * proj_width)**2 / 2)
odd = -1j * np.sqrt(2) * proj_width * wave * even
projectors = [even / np.sqrt(cell), odd / np.sqrt(cell)]


def operators(shift, direction, order=0):
    """H and S, or their derivatives of given order, at positions + shift*direction."""
    H = np.zeros(Q.shape, complex)
    S = np.zeros(Q.shape, complex)
    if order == 0:
        H += np.diag(HBAR2_2M * wave**2)
        S += identity
    for a in range(2):
        h_atom = (well_depth[a] * np.sqrt(2 * np.pi) * well_width / cell
                  * np.exp(-(Q * well_width)**2 / 2)).astype(complex)
        s_atom = np.zeros(Q.shape, complex)
        for p, beta in enumerate(projectors):
            outer = np.outer(beta, beta.conj())
            h_atom += D_coef[a, p] * outer
            s_atom += q_coef[a, p] * outer
        factor = np.exp(-1j * Q * (positions[a] + shift * direction[a]))
        for _ in range(order):
            factor = factor * (-1j * Q * direction[a])
        H += factor * h_atom
        S += factor * s_atom
    return H, S


def dag(M):
    return M.conj().T


move_A = np.array([1.0, 0.0])
H, S = operators(0.0, move_A)
dH, dS = operators(0.0, move_A, 1)
eps_all, C = eigh(H, S)
psi, eps = C[:, :n_occ], eps_all[:n_occ]
gap = eps_all[n_occ] - eps[-1]
S_min = np.linalg.eigvalsh(S)[0]
assert S_min > 0 and gap > 0.5 and np.min(np.diff(eps)) > 0.1

# ---------------- projectors ----------------
P_c = identity - psi @ dag(psi) @ S
P_cd = dag(P_c)
scale = np.linalg.norm(H)
assert np.linalg.norm(P_c @ P_c - P_c) < 1e-10
assert np.linalg.norm(S @ P_c - P_cd @ S) < 1e-10
assert np.linalg.norm(H @ P_c - P_cd @ H) < 1e-10 * scale
projector_difference = np.linalg.norm(P_c - P_cd, 2)
wrong_commutation = np.linalg.norm(S @ P_c - P_c @ S, 2)
assert projector_difference > 1e-2 and wrong_commutation > 1e-2


def perturbation_on_orbitals(dH_, dS_):
    return dH_ @ psi - (dS_ @ psi) * eps


def solve_response(rhs, alpha):
    shift_operator = alpha * S @ psi @ dag(psi) @ S
    return np.column_stack([
        np.linalg.solve(H - eps[i] * S + shift_operator, rhs[:, i])
        for i in range(n_occ)])


def s_norm(X):
    return np.sqrt(np.real(np.sum(X.conj() * (S @ X), axis=0)))


alpha = 2 * (eps[-1] - eps[0])
v = perturbation_on_orbitals(dH, dS)
rhs = -P_cd @ v
delta = solve_response(rhs, alpha)
residual = H @ delta - (S @ delta) * eps - rhs
assert np.linalg.norm(residual) < 1e-8
assert np.linalg.norm(dag(psi) @ S @ delta) < 1e-9
assert np.linalg.norm(solve_response(rhs, 3 * alpha) - delta) < 1e-9


# ---------------- finite differences from the definition ----------------
def displaced_state(x):
    Hx, Sx = operators(x, move_A)
    e, vec = eigh(Hx, Sx)
    vec = vec[:, :n_occ]
    overlap = np.diag(dag(psi) @ S @ vec)
    vec = vec * (overlap.conj() / np.abs(overlap))
    return e[:n_occ], vec, vec @ dag(vec)


step = 2e-3
samples = {m: displaced_state(m * step) for m in (-2, -1, 1, 2)}


def derivative(item):
    f = {m: samples[m][item] for m in samples}
    return (8 * (f[1] - f[-1]) - (f[2] - f[-2])) / (12 * step)


deps_fd, dpsi_fd, dD_fd = derivative(0), derivative(1), derivative(2)
W = dag(psi) @ v                       # <psi_j| dH - eps_i dS |psi_i>
S_occ = dag(psi) @ dS @ psi
deps = np.real(np.diag(W))
assert np.max(np.abs(deps - deps_fd)) < 1e-6
response_error = np.max(s_norm(delta - P_c @ dpsi_fd))
assert response_error < 1e-6

# occupied part of the full derivative
c = dag(psi) @ S @ dpsi_fd
assert np.max(np.abs(c + dag(c) + S_occ)) < 1e-6
for j in range(n_occ):
    for i in range(n_occ):
        if i != j:
            assert abs(c[j, i] - W[j, i] / (eps[i] - eps[j])) < 1e-6
full_residual = H @ dpsi_fd - (S @ dpsi_fd) * eps - rhs
predicted = -S @ psi @ (W - np.diag(np.diag(W)))
assert np.linalg.norm(full_residual - predicted) < 1e-5   # H amplifies roundoff
full_residual_norm = np.linalg.norm(full_residual, axis=0)
assert np.max(full_residual_norm) > 1e-2

# P_c wrongly used in place of its adjoint on the right side
rhs_wrong = -P_c @ v
incompatible = np.abs(np.diag(dag(psi) @ rhs_wrong))
compatible = np.max(np.abs(dag(psi) @ rhs))
delta_wrong = P_c @ solve_response(rhs_wrong, alpha)
wrong_error = s_norm(delta_wrong - delta) / s_norm(delta)
assert compatible < 1e-9
assert np.max(incompatible) > 1e-3 and np.max(wrong_error) > 1e-3

# density matrix response
D = psi @ dag(psi)
half = delta @ dag(psi)
dD_without = half + dag(half)
dD = dD_without - D @ dS @ D
density_error = np.linalg.norm(dD - dD_fd)
density_missing = np.linalg.norm(dD_without - dD_fd)
assert density_error < 1e-6 and density_missing > 1e-2


# ---------------- second derivative of the band energy ----------------
def second_derivative_terms(direction):
    H1, S1 = operators(0.0, direction, 1)
    H2, S2 = operators(0.0, direction, 2)
    v1 = perturbation_on_orbitals(H1, S1)
    v2 = perturbation_on_orbitals(H2, S2)
    d1 = solve_response(-P_cd @ v1, alpha)
    return np.array([
        np.real(np.trace(dag(psi) @ v2)),
        2 * np.real(np.trace(dag(d1) @ v1)),
        -2 * np.real(np.trace((dag(psi) @ S1 @ psi) @ (dag(psi) @ v1)))])


def band_energy(x):
    Hx, Sx = operators(x, move_A)
    return np.sum(eigh(Hx, Sx, eigvals_only=True)[:n_occ])


terms = second_derivative_terms(move_A)
force_constant = terms.sum()
h = 0.01
E = {m: band_energy(m * h) for m in range(-2, 3)}
force_constant_fd = (-E[2] + 16 * E[1] - 30 * E[0] + 16 * E[-1] - E[-2]) / (12 * h**2)
assert abs(force_constant - force_constant_fd) < 1e-4 * max(1, abs(force_constant))
rigid = second_derivative_terms(np.array([1.0, 1.0]))
assert abs(rigid.sum()) < 1e-7 and abs(rigid[2]) > 1e-3

# ---------------- output ----------------


def row(values, digits=5):
    return "  ".join(f"{x:.{digits}f}" for x in values)


print(f"cell length: {cell:.1f} A; k = {k_fraction} x 2pi/cell; plane waves: {len(G)}")
print(f"positions of A, B: {row(positions, 1)} A")
print(f"well depths of A, B: {row(well_depth, 1)} eV; well width: {well_width} A")
print(f"projector width: {proj_width} A")
print(f"D (even, odd) atom A: {row(D_coef[0], 1)} eV; atom B: {row(D_coef[1], 1)} eV")
print(f"q (even, odd) atom A: {row(q_coef[0], 1)}; atom B: {row(q_coef[1], 1)}")
print(f"smallest eigenvalue of S: {S_min:.5f}")
print(f"occupied band energies: {row(eps)} eV")
print(f"gap to the next band at this k: {gap:.5f} eV")
print(f"shift alpha: {alpha:.5f} eV")
print(f"spectral norm of P_c - P_c^dagger: {projector_difference:.5f}")
print(f"spectral norm of S P_c - P_c S: {wrong_commutation:.5f}")
print("--- response to moving atom A, bands 1 to 3 ---")
print(f"d eps, formula: {row(deps)} eV/A")
print(f"d eps, finite difference: {row(deps_fd)} eV/A")
print(f"S-norm of Delta psi, Sternheimer: {row(s_norm(delta))} 1/A")
print(f"S-norm of P_c dpsi, finite difference: {row(s_norm(P_c @ dpsi_fd))} 1/A")
print(f"largest S-norm of their difference: {response_error:.1e} 1/A")
print(f"S-norm of full dpsi: {row(s_norm(dpsi_fd))} 1/A")
print(f"norm of right side: {row(np.linalg.norm(rhs, axis=0))} eV/A")
print(f"residual norm with full dpsi: {row(full_residual_norm)} eV/A")
print(f"diagonal <psi_i|dS|psi_i>: {row(np.real(np.diag(S_occ)))} 1/A")
print(f"diagonal c_ii, finite difference: {row(np.real(np.diag(c)))} 1/A")
print(f"|c_12|, |c_21|, |<psi_1|dS|psi_2>|: "
      f"{row([abs(c[0, 1]), abs(c[1, 0]), abs(S_occ[0, 1])])} 1/A")
print("--- P_c used wrongly on the right side ---")
print(f"|<psi_i|right side>|, wrong projector: {row(incompatible)} eV/A")
print(f"largest |<psi_j|right side>|, correct: {compatible:.1e} eV/A")
print(f"relative error of Delta psi, wrong projector, solution then projected with P_c: {row(100 * wrong_error, 3)} percent")
print("--- density matrix response (Frobenius norms) ---")
print(f"norm of dD: {np.linalg.norm(dD):.5f} 1/A")
print(f"error with the dS term: {density_error:.1e} 1/A")
print(f"error without the dS term: {density_missing:.5f} 1/A")
print("--- second derivative of the band energy, atom A ---")
print(f"explicit second-order term: {terms[0]:.5f} eV/A^2")
print(f"Sternheimer term: {terms[1]:.5f} eV/A^2")
print(f"overlap term: {terms[2]:.5f} eV/A^2")
print(f"sum: {force_constant:.5f} eV/A^2")
print(f"finite difference: {force_constant_fd:.5f} eV/A^2")
print(f"sum in atomic units: {force_constant * BOHR**2 / HARTREE:.6f} hartree/bohr^2")
print("--- rigid shift of both atoms ---")
print(f"explicit, Sternheimer, overlap terms: {row(rigid)} eV/A^2")
print(f"magnitude of their sum: {abs(rigid.sum()):.1e} eV/A^2")
print("PASS")
```

Printed output:

```
cell length: 5.0 A; k = 0.25 x 2pi/cell; plane waves: 41
positions of A, B: 1.2  3.1 A
well depths of A, B: -20.0  -12.0 eV; well width: 0.5 A
projector width: 0.35 A
D (even, odd) atom A: 4.0  -3.0 eV; atom B: 2.0  3.0 eV
q (even, odd) atom A: 0.8  0.5; atom B: -0.3  0.6
smallest eigenvalue of S: 0.70000
occupied band energies: -6.48821  -3.29747  2.37498 eV
gap to the next band at this k: 7.28049 eV
shift alpha: 17.72638 eV
spectral norm of P_c - P_c^dagger: 0.26222
spectral norm of S P_c - P_c S: 0.41642
--- response to moving atom A, bands 1 to 3 ---
d eps, formula: -1.80729  1.07419  0.57688 eV/A
d eps, finite difference: -1.80729  1.07419  0.57688 eV/A
S-norm of Delta psi, Sternheimer: 0.09873  0.25193  0.62034 1/A
S-norm of P_c dpsi, finite difference: 0.09873  0.25193  0.62034 1/A
largest S-norm of their difference: 1.1e-10 1/A
S-norm of full dpsi: 0.51896  0.65709  0.96592 1/A
norm of right side: 4.15137  6.25080  14.70974 eV/A
residual norm with full dpsi: 3.03828  2.39158  6.98440 eV/A
diagonal <psi_i|dS|psi_i>: 0.15947  -0.19645  0.02023 1/A
diagonal c_ii, finite difference: -0.07974  0.09822  -0.01012 1/A
|c_12|, |c_21|, |<psi_1|dS|psi_2>|: 0.54758  0.43119  0.12516 1/A
--- P_c used wrongly on the right side ---
|<psi_i|right side>|, wrong projector: 0.07545  0.72808  0.61776 eV/A
largest |<psi_j|right side>|, correct: 3.4e-15 eV/A
relative error of Delta psi, wrong projector, solution then projected with P_c: 34.131  6.189  13.085 percent
--- density matrix response (Frobenius norms) ---
norm of dD: 0.86424 1/A
error with the dS term: 2.4e-10 1/A
error without the dS term: 0.47876 1/A
--- second derivative of the band energy, atom A ---
explicit second-order term: 6.17515 eV/A^2
Sternheimer term: -15.30850 eV/A^2
overlap term: 8.07031 eV/A^2
sum: -1.06304 eV/A^2
finite difference: -1.06304 eV/A^2
sum in atomic units: -0.010940 hartree/bohr^2
--- rigid shift of both atoms ---
explicit, Sternheimer, overlap terms: 19.39762  -20.43615  1.03853 eV/A^2
magnitude of their sum: 2.8e-13 eV/A^2
PASS
```
